**Electrochemical capacitance and charge-relaxation resistance**

A conductor that exchanges electrons with one reservoir and faces a gate carries no direct current, but it responds to a low-frequency alternating voltage as a capacitance C_μ in series with a resistance R_q. Both follow from the scattering matrix s(E) of the conductor and the geometric capacitance C to the gate.

**Premises and conventions**

1. Electrons have charge q = −e, with e > 0. Time dependence is V(t) = V_ω e^(−iωt) + c.c. with ω > 0, and the response is taken to first order in V_ω. Current is positive when it flows into the conductor.

2. M spin-resolved channels enter the conductor through a plane P and M leave through it. Their dispersion near P is linear. Scattering is coherent and elastic, so the outgoing amplitudes are b(E) = s(E)a(E), with s unitary and smooth in E.

3. The reservoir has the uniform potential V(t) and the conductor the uniform potential U(t). The step between them lies at P and reflects no electrons. Interactions enter through U(t) alone.

4. All field lines from the induced charge Q on the conductor end on the gate, which is grounded: Q = CU.

5. The reservoir is at T = 0 with Fermi energy μ.

A prime denotes d/dE, and

N(E) = s†s′/(2πi).

Differentiating s†s = 1 gives (s†s′)† = −s†s′, so N is Hermitian and its trace is real. Tr N > 0 at μ is assumed.

**Step 1: removing the internal potential**

Multiply every wave function by exp[(iq/ħ)∫U dt]. This gauge transformation leaves currents unchanged, removes U from the conductor and leaves V − U in the reservoir. Hence

I_ω = g(ω)(V_ω − U_ω),

where g is the response of the conductor with its internal potential held at zero.

**Step 2: the response g(ω)**

Set U = 0. An electron from the reservoir acquires the phase factor exp(−iφ), with dφ/dt = qV/ħ. To first order,

−iφ(t) = (qV_ω/ħω) e^(−iωt) − (qV_ω*/ħω) e^(iωt).

With a(t) = ∫dE a(E) e^(−iEt/ħ), the incoming amplitudes are therefore

a(E) = a₀(E) + (qV_ω/ħω) a₀(E − ħω) − (qV_ω*/ħω) a₀(E + ħω).

The unperturbed amplitudes obey ⟨a₀ₘ†(E)a₀ₙ(E′)⟩ = δₘₙ δ(E − E′) f(E), where f is the Fermi function. The part of the correlator proportional to V_ω is

δ⟨aₘ†(E)aₙ(E′)⟩ = δₘₙ (qV_ω/ħω) δ(E′ − E − ħω) [f(E) − f(E + ħω)].

For linear dispersion the current through P is

I(t) = (q/h) ∫∫ dE dE′ e^(i(E−E′)t/ħ) Σₘ ⟨aₘ†(E)aₘ(E′) − bₘ†(E)bₘ(E′)⟩.

Inserting b = sa and the correlator, and using q² = e², gives

g(ω) = (e²/h) ∫dE Tr[1 − s†(E)s(E + ħω)] [f(E) − f(E + ħω)]/(ħω).

**Step 3: expansion at low frequency**

Write ε = ħω. From the definition of N, s′ = 2πi sN, so s′†s′ = 4π²N². Differentiating s†s′ = 2πiN gives s′†s′ + s†s″ = 2πiN′, and hence

s†s″ = 2πiN′ − 4π²N².

The Taylor series of s(E + ε) then yields

Tr[1 − s†(E)s(E + ε)] = −ε Tr(s†s′) − (ε²/2) Tr(s†s″) + O(ε³)
= −2πiε Tr N(E) − πiε² Tr N′(E) + 2π²ε² Tr N²(E) + O(ε³).

At T = 0 the difference of Fermi functions is 1 for μ − ε < E < μ and 0 outside. The integral divided by ε is thus an average over this window. The average of Tr N(E) is Tr N(μ) − (ε/2) Tr N′(μ) + O(ε²), so the first term contributes an extra +πiε² Tr N′(μ). This cancels the second term. With N taken at μ from here on, and 2π²ħ² = h²/2,

g(ω) = −iω e² Tr N + ω² (e²h/2) Tr(N²) + O(ω³).

**Step 4: charge conservation and screening**

The current entering through P changes the charge on the conductor, so I = dQ/dt and I_ω = −iωC U_ω. Then U_ω = iI_ω/(ωC). Inserting this into I_ω = g(V_ω − U_ω) and solving for G = I_ω/V_ω gives

1/G = 1/g + i/(ωC).

Let D = e² Tr N and K = (e²h/2) Tr(N²). Since g = −iωD(1 + iωK/D) + O(ω³),

1/g = i/(ωD) + K/D² + O(ω).

The two terms in i/ω add, and

1/G = i/(ωC_μ) + R_q + O(ω),

with

1/C_μ = 1/C + 1/(e² Tr N),
R_q = K/D² = (h/2e²) Tr(N²)/(Tr N)².

Inverting the series gives the result

**G(ω) = −iωC_μ + ω²C_μ²R_q + O(ω³).**

The capacitance C enters C_μ but not R_q.

**One channel**

For M = 1, N is a number and Tr(N²) = (Tr N)². Therefore R_q = h/2e² for every coherent one-channel conductor that meets the premises.

A loop behind a barrier shows how the transmission drops out. Let the barrier have reflection amplitude r on both sides, 0 ≤ r < 1, and transmission amplitude i√(1 − r²). Let one turn of the loop add the phase θ = Eτ/ħ. Summing over all turns,

s = r − (1 − r²)e^(iθ)/(1 − r e^(iθ)) = (r − e^(iθ))/(1 − r e^(iθ)),

N = (τ/h)(1 − r²)/(1 + r² − 2r cos θ).

The transmission probability 1 − r² changes N and hence C_μ, but it cancels in R_q.

**Two edge channels with unequal dwell times**

Let two edge channels run through the same cavity without mixing. A channel of length L_j and velocity v_j adds the phase Eτ_j/ħ plus a constant, where τ_j = L_j/v_j is its dwell time. Then s is diagonal, with elements exp(iEτ_j/ħ) up to constant phases, and

N = diag(τ₁, τ₂)/h.

The general result becomes

1/C_μ = 1/C + h/[e²(τ₁ + τ₂)],

R_q = (h/2e²)(τ₁² + τ₂²)/(τ₁ + τ₂)² = (h/4e²)[1 + (τ₁ − τ₂)²/(τ₁ + τ₂)²].

For positive dwell times R_q lies between h/4e², reached for τ₁ = τ₂, and h/2e², approached when one dwell time far exceeds the other.

In this model g is also known at all frequencies. The trace in Step 2 does not depend on E, and the integral of f(E) − f(E + ħω) is ħω, so

g(ω) = (e²/h)[2 − e^(iωτ₁) − e^(iωτ₂)].

This permits a direct check of the low-frequency formula.

**Numerical illustration**

Take a model cavity with assumed dwell times τ₁ = 20 ps and τ₂ = 60 ps and an assumed geometric capacitance C = 1 fF, driven at ω/2π = 200 MHz.

- The quantum contribution to the capacitance is e² Tr N = e²(τ₁ + τ₂)/h = 3.10 fF.
- In series with C it gives C_μ = 0.756 fF.
- The dwell-time ratio is (τ₁² + τ₂²)/(τ₁ + τ₂)² = 0.625, so R_q = 8067 Ω. The limits are h/4e² = 6453 Ω and h/2e² = 1.291 × 10⁴ Ω.
- The low-frequency formula gives Re G = ω²C_μ²R_q = 7.28 × 10⁻⁹ Ω⁻¹ and Im G = −ωC_μ = −9.50 × 10⁻⁷ Ω⁻¹.

Inserting the full g(ω) into 1/G = 1/g + i/(ωC) gives Re G = 7.28 × 10⁻⁹ Ω⁻¹ and Im G = −9.50 × 10⁻⁷ Ω⁻¹. Each agrees with the low-frequency value to within one per cent.